# Nucleation Barrier of a Spherical Reverse Domain in a Ferroelectric: verification in Python

```python
# Result under test: a spherical reverse domain in a ferroelectric has
#   critical radius  r* = 2 sigma/(2 P E)
#   barrier          G* = 16 pi sigma^3 / [3 (2 P E)^2]
# P: spontaneous polarization, E: macroscopic field antiparallel to the
# initial polarization, sigma: constant wall energy per area.
# Depolarization is absent from this result and is sized separately.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

EV = const.e
NM = 1e-9
MV_CM = 1e8        # V/m in one MV/cm
UC_CM2 = 1e-2      # C/m^2 in one uC/cm^2

# Round illustrative inputs, not a model of a specific material. In Landau
# models of unstrained barium titanate at 300 K, the initial state is already
# unstable at 0.2 MV/cm, so no nucleation barrier is left there.
P = 25 * UC_CM2
sigma = 10e-3
E = 0.2 * MV_CM
T = 300.0
wall_width = 1.0 * NM     # w in the profile tanh(2 x/w)
cell = 0.4 * NM
breakdown = 1.0 * MV_CM
height = 10 * NM          # height of the comparison cylinder
permittivities = (100.0, 2000.0)
kT = const.k * T


def drive(field):
    return 2 * P * field


def critical_radius(s, g):
    return 2 * s / g


def barrier_formula(s, g):
    return 16 * np.pi * s**3 / (3 * g**2)


def sphere_parts(r, field):
    """Wall energy and change of dipole energy, in joules."""
    volume = 4 * np.pi * r**3 / 3
    before = -(-P) * field
    after = -(+P) * field
    return 4 * np.pi * r**2 * sigma, volume * (after - before)


def sphere_energy(r, field):
    return sum(sphere_parts(r, field))


def cylinder_energy(r, field):
    return (2 * np.pi * r * height * sigma
            - np.pi * r**2 * height * drive(field))


def numerical_maximum(energy, field):
    upper = 10 * sigma / drive(field) / NM
    found = minimize_scalar(lambda x: -energy(x * NM, field) / EV,
                            bounds=(0, upper), method="bounded",
                            options={"xatol": 1e-9})
    assert found.success
    return found.x * NM, -found.fun * EV


# Search for the maximum of the energy and compare with the formulas
fields = np.array([0.1, 0.2, 0.4, 1.0]) * MV_CM
sphere_barriers, cylinder_barriers = [], []
for field in fields:
    r_num, g_num = numerical_maximum(sphere_energy, field)
    assert np.isclose(r_num, critical_radius(sigma, drive(field)),
                      rtol=1e-5, atol=0)
    assert np.isclose(g_num, barrier_formula(sigma, drive(field)),
                      rtol=1e-8, atol=0)
    sphere_barriers.append(g_num)
    r_num, g_num = numerical_maximum(cylinder_energy, field)
    assert np.isclose(r_num, sigma / drive(field), rtol=1e-5, atol=0)
    assert np.isclose(g_num, np.pi * sigma**2 * height / drive(field),
                      rtol=1e-8, atol=0)
    cylinder_barriers.append(g_num)
sphere_power = np.polyfit(np.log(fields), np.log(sphere_barriers), 1)[0]
cylinder_power = np.polyfit(np.log(fields), np.log(cylinder_barriers), 1)[0]
assert abs(sphere_power + 2) < 1e-6
assert abs(cylinder_power + 1) < 1e-6

g = drive(E)
r_star = critical_radius(sigma, g)
barrier = barrier_formula(sigma, g)
wall_star, volume_star = sphere_parts(r_star, E)
assert np.isclose(barrier, wall_star / 3, rtol=1e-12, atol=0)
assert abs(sphere_energy(1.5 * r_star, E)) < 1e-12 * wall_star
step = 1e-3 * r_star
curvature = (sphere_energy(r_star + step, E) - 2 * sphere_energy(r_star, E)
             + sphere_energy(r_star - step, E)) / step**2
assert np.isclose(curvature, -8 * np.pi * sigma, rtol=1e-5, atol=0)


# Reduced double well: density (p^2-1)^2/4 - h p, gradient term p'^2/2,
# with p the polarization and h the field in reduced units.
def well(p, h):
    return (p**2 - 1)**2 / 4 - h * p


def well_minima(h):
    roots = np.sort(np.roots([1, 0, -1, -h]).real)
    return roots[0], roots[2]


def drive_error(h):
    low, high = well_minima(h)
    return abs((well(low, h) - well(high, h)) / (2 * h) - 1)


# The linear response cancels: what remains is quadratic in the field
assert drive_error(0.02) < 1e-4
assert 3.8 < drive_error(0.04) / drive_error(0.02) < 4.2

sigma_red = quad(lambda p: np.sqrt(2 * well(p, 0.0)), -1, 1)[0]
width_red = 2 * np.sqrt(2)   # same width definition as wall_width


def diffuse_barrier_ratio(h):
    """Barrier of the smooth-wall saddle divided by the formula.

    The stationary profile obeys p'' + 2 p'/r = p^3 - p - h.
    With u = r (p - outer) this is u'' = r (p^3 - p - h), u = 0 at both ends.
    """
    outer, inner = well_minima(h)
    sharp = critical_radius(sigma_red, 2 * h)
    d = 0.01
    r = d * np.arange(1, int((sharp + 15) / d))

    def profile(radius):
        shape = np.tanh((r - radius) / np.sqrt(2))
        return (inner + outer) / 2 - (inner - outer) / 2 * shape

    def energy(p):
        slope = np.gradient(p, d)
        excess = slope**2 / 2 + well(p, h) - well(outer, h)
        return simpson(4 * np.pi * r**2 * excess, x=r)

    # The best tanh profile is the one whose radius maximizes the energy
    start = minimize_scalar(lambda radius: -energy(profile(radius)),
                            bounds=(0.6 * sharp, 1.4 * sharp),
                            method="bounded").x
    u = r * (profile(start) - outer)
    converged = False
    for _ in range(40):
        p = outer + u / r
        padded = np.concatenate(([0.0], u, [0.0]))
        residual = np.diff(padded, 2) / d**2 - r * (p**3 - p - h)
        bands = np.full((3, r.size), 1 / d**2)
        bands[1] = -2 / d**2 - (3 * p**2 - 1)
        change = solve_banded((1, 1), bands, -residual)
        u = u + change
        if np.max(np.abs(change)) < 1e-6:
            converged = True
            break
    assert converged
    p = outer + u / r
    assert p[0] > 0 > p[-1]      # a reversed core, not a uniform state
    return energy(p) / barrier_formula(sigma_red, 2 * h)


h_values = (0.06, 0.03)
ratios = [diffuse_barrier_ratio(h) for h in h_values]
errors = [abs(q - 1) for q in ratios]
assert errors[1] < 0.02
assert 3 < errors[0] / errors[1] < 5
h_example = sigma_red / (width_red * r_star / wall_width)
ratio_example = diffuse_barrier_ratio(h_example)


# Depolarization energy per volume of a sphere with polarization jump
def depolarization_density(jump, permittivity):
    return jump**2 / (6 * permittivity)


# Direct Coulomb energy of the wall charge, unit jump, radius, permittivity
nodes, weights = np.polynomial.legendre.leggauss(32)
angle = (nodes + 1) * np.pi / 2
weight = weights * np.pi / 2
azimuth = np.arange(16) * 2 * np.pi / 16
a = angle[:, None, None]
b = angle[None, :, None]
charge = np.cos(a) * np.cos(b) + np.sin(a) * np.sin(b) * np.cos(azimuth)
kernel = charge * np.sin(b) / (4 * np.pi * 2 * np.sin(b / 2))
potential = (kernel.sum(axis=2) * 2 * np.pi / 16) @ weight
coulomb = 0.5 * np.sum(weight * 2 * np.pi * np.sin(angle)
                       * np.cos(angle) * potential)
assert np.isclose(coulomb, 4 * np.pi / 3 * depolarization_density(1, 1),
                  rtol=1e-10, atol=0)

print(f"polarization P = {P/UC_CM2:.1f} uC/cm2")
print(f"wall energy sigma = {sigma*1e3:.1f} mJ/m2")
print(f"field E = {E/MV_CM:.2f} MV/cm")
print(f"temperature T = {T:.0f} K, kT = {kT/EV:.5f} eV")
print(f"driving density 2PE = {g/1e6:.2f} MJ/m3")
print(f"critical radius = {r_star/NM:.3f} nm")
print(f"wall cost at critical radius = {wall_star/EV:.3f} eV")
print(f"volume term at critical radius = {volume_star/EV:.3f} eV")
print(f"barrier = {barrier/EV:.3f} eV = {barrier/kT:.1f} kT")
print(f"radius of zero total energy = {1.5*r_star/NM:.3f} nm")
cells = 4 * np.pi * r_star**3 / 3 / cell**3
print(f"lattice cell edge = {cell/NM:.2f} nm")
print(f"cells in critical sphere = {cells:.0f}")
print("radius (nm), wall, volume, total energy (eV):")
for r_nm in (1.0, 2.0, 3.0, 4.0):
    wall, bulk = sphere_parts(r_nm * NM, E)
    print(f"  {r_nm:.1f}  {wall/EV:.3f}  {bulk/EV:.3f}  {(wall+bulk)/EV:.3f}")
print("field (MV/cm), critical radius (nm), barrier (eV), barrier/kT:")
for field in fields:
    rc = critical_radius(sigma, drive(field))
    gb = barrier_formula(sigma, drive(field))
    print(f"  {field/MV_CM:.1f}  {rc/NM:.2f}  {gb/EV:.4f}  {gb/kT:.2f}")
print(f"rough breakdown field = {breakdown/MV_CM:.1f} MV/cm")
r_break = critical_radius(sigma, drive(breakdown))
print(f"critical radius there / cell edge = {r_break/cell:.2f}")
print(f"field exponent of sphere barrier = {sphere_power:.3f}")
print(f"field exponent of cylinder barrier = {cylinder_power:.3f}")
cyl_r, cyl_g = numerical_maximum(cylinder_energy, E)
print(f"cylinder height = {height/NM:.1f} nm")
print(f"cylinder critical radius = {cyl_r/NM:.3f} nm")
print(f"cylinder barrier = {cyl_g/EV:.3f} eV")
for h, q in zip(h_values, ratios):
    print(f"smooth-wall barrier/formula at reduced field {h:.2f} = {q:.4f}")
print(f"wall width = {wall_width/NM:.1f} nm")
print(f"reduced field matching the example = {h_example:.4f}")
print(f"smooth-wall barrier/formula for the example = {ratio_example:.3f}")
for eps in permittivities:
    cost = depolarization_density(2 * P, const.epsilon_0 * eps)
    net = g - cost
    print(f"relative permittivity {eps:.0f}:")
    print(f"  depolarization cost = {cost/1e6:.2f} MJ/m3")
    print(f"  cost / driving density = {cost/g:.3f}")
    radii = np.linspace(0.01, 20, 2000) * NM
    total = sphere_energy(radii, E) + 4 * np.pi * radii**3 / 3 * cost
    if net > 0:
        raised = barrier_formula(sigma, net)
        assert np.isclose(total.max(), raised, rtol=1e-4, atol=0)
        print(f"  critical radius = {critical_radius(sigma, net)/NM:.3f} nm")
        print(f"  barrier = {raised/EV:.3f} eV, factor {raised/barrier:.3f}")
    else:
        assert np.all(np.diff(total) > 0)
        print("  energy rises at every radius: no critical sphere in linear model")
eps_limit = depolarization_density(2 * P, const.epsilon_0) / g
print(f"linear model: permittivity limit for a critical sphere = {eps_limit:.0f}")
change = barrier_formula(1.1 * sigma, g) / barrier - 1
print(f"barrier change for 10 % more wall energy = {100*change:.1f} %")
print("no test failed")
```

Running it gives:

```
polarization P = 25.0 uC/cm2
wall energy sigma = 10.0 mJ/m2
field E = 0.20 MV/cm
temperature T = 300 K, kT = 0.02585 eV
driving density 2PE = 10.00 MJ/m3
critical radius = 2.000 nm
wall cost at critical radius = 3.137 eV
volume term at critical radius = -2.092 eV
barrier = 1.046 eV = 40.5 kT
radius of zero total energy = 3.000 nm
lattice cell edge = 0.40 nm
cells in critical sphere = 524
radius (nm), wall, volume, total energy (eV):
  1.0  0.784  -0.261  0.523
  2.0  3.137  -2.092  1.046
  3.0  7.059  -7.059  0.000
  4.0  12.549  -16.732  -4.183
field (MV/cm), critical radius (nm), barrier (eV), barrier/kT:
  0.1  4.00  4.1831  161.81
  0.2  2.00  1.0458  40.45
  0.4  1.00  0.2614  10.11
  1.0  0.40  0.0418  1.62
rough breakdown field = 1.0 MV/cm
critical radius there / cell edge = 1.00
field exponent of sphere barrier = -2.000
field exponent of cylinder barrier = -1.000
cylinder height = 10.0 nm
cylinder critical radius = 1.000 nm
cylinder barrier = 1.961 eV
smooth-wall barrier/formula at reduced field 0.06 = 0.9808
smooth-wall barrier/formula at reduced field 0.03 = 0.9952
wall width = 1.0 nm
reduced field matching the example = 0.1667
smooth-wall barrier/formula for the example = 0.850
relative permittivity 100:
  depolarization cost = 47.06 MJ/m3
  cost / driving density = 4.706
  energy rises at every radius: no critical sphere in linear model
relative permittivity 2000:
  depolarization cost = 2.35 MJ/m3
  cost / driving density = 0.235
  critical radius = 2.615 nm
  barrier = 1.788 eV, factor 1.710
linear model: permittivity limit for a critical sphere = 471
barrier change for 10 % more wall energy = 33.1 %
no test failed
```
